\section*{Linear-expansion Delta-SCF in PAW: resonance orbital, energy and forces}

\section*{Setting}

A molecule stands near a metal, and an electron is to be excited into one of its empty orbitals. Hybridization has spread that orbital over several Kohn--Sham states, so occupying a single eigenstate need not put the electron on the molecule. Linear-expansion $\Delta$-SCF occupies a combination of empty eigenstates instead. The problem constructs this combination within the projector augmented-wave (PAW) method and finds the force that belongs to the resulting energy.

Hartree atomic units are used. Each state holds one electron; a spin index can be added throughout. The $N-1$ lowest states are occupied, the $N$th has been emptied, and the excited electron is built from a fixed set $M$ of higher, empty states. Occupations are integers. The energy is that of an approximate ground-state density functional evaluated with an excited density. This is a mean-field prescription, and no variational theorem makes it an upper bound to the excitation energy.

In PAW an all-electron orbital $\psi$ is obtained from a smooth orbital $\tilde\psi$ by
\begin{equation}
\psi=\tilde\psi+\sum_i(\phi_i-\tilde\phi_i)P_i,\qquad P_i=\langle\tilde p_i|\tilde\psi\rangle .
\end{equation}
The partial waves $\phi_i$ and $\tilde\phi_i$ agree outside the augmentation spheres, and the projectors satisfy $\langle\tilde p_i|\tilde\phi_j\rangle=\delta_{ij}$. The index $i$ includes the atom. The smooth orbitals are expanded in a basis that does not move with the atoms, such as plane waves.

\section*{(a) The overlap with a molecular orbital}

\textbf{Question.} Let $a$ be a normalized orbital of the free molecule, with smooth part $\tilde a$. Express $\langle\psi|a\rangle$ through smooth quantities.

\textbf{Solution.} Write $\psi^1=\sum_i\phi_iP_i$ and $\tilde\psi^1=\sum_i\tilde\phi_iP_i$, so that $\psi=\tilde\psi+\psi^1-\tilde\psi^1$. If the partial waves are complete enough, $\tilde\psi=\tilde\psi^1$ inside the spheres, hence $\psi=\psi^1$ there. Outside, $\psi=\tilde\psi$. The same holds for $a$, with $Q_j=\langle\tilde p_j|\tilde a\rangle$. The overlap is the smooth integral over all space, with its part inside the spheres replaced:
\begin{equation}
\langle\psi|a\rangle=\langle\tilde\psi|\tilde a\rangle+\langle\psi^1|a^1\rangle_{\rm in}-\langle\tilde\psi^1|\tilde a^1\rangle_{\rm in}
=\langle\tilde\psi|\tilde S|\tilde a\rangle ,
\end{equation}
\begin{equation}
\tilde S=1+\sum_{ij}|\tilde p_i\rangle\Delta O_{ij}\langle\tilde p_j|,\qquad
\Delta O_{ij}=\langle\phi_i|\phi_j\rangle_{\rm in}-\langle\tilde\phi_i|\tilde\phi_j\rangle_{\rm in}.
\end{equation}
For a finite set of partial waves the reading as an all-electron overlap is approximate. The operator $\tilde S$ itself is well defined and fixes the normalization, $\langle\tilde\psi_n|\tilde S|\tilde\psi_m\rangle=\delta_{nm}$, in the eigenvalue problem $\tilde H\tilde\psi_n=\varepsilon_n\tilde S\tilde\psi_n$.

\section*{(b) The best match}

\textbf{Question.} Which normalized state in the span of $M$ has the largest overlap with $a$?

\textbf{Solution.} Let $\chi=\sum_{i\in M}b_i\psi_i$ with $\sum_i|b_i|^2=1$, and let $a_i=\langle\tilde\psi_i|\tilde S|\tilde a\rangle$. The Cauchy--Schwarz inequality gives
\begin{equation}
|\langle\chi|a\rangle|^2=\Big|\sum_{i\in M}b_i^*a_i\Big|^2\le\sum_{i\in M}|a_i|^2\equiv W ,
\end{equation}
with equality when $b_i\propto a_i$. Choosing the overall phase so that the overlap is positive,
\begin{equation}
\tilde\psi_r=\sum_{i\in M}c_i\tilde\psi_i,\qquad c_i=\frac{a_i}{\sqrt W}.
\label{eq:c}
\end{equation}
This choice also minimizes the distance to $a$, since $\|a-\chi\|^2=2-2\,{\rm Re}\langle\chi|a\rangle$. If $\psi_i$ is multiplied by a phase, $c_i$ acquires the opposite phase and $\psi_r$ is unchanged.

The number $W$ is the fraction of the molecular orbital available in the window. The construction is undefined for $W=0$, and for small $W$ the state $\psi_r$ is a poor likeness of $a$, although it is still the best one in $M$.

\section*{(c) Density and energy}

\textbf{Question.} How do the density, the band energy and the kinetic energy change when $\psi_r$ is occupied?

\textbf{Solution.} All three follow from the smooth density operator
\begin{equation}
\tilde\rho=\sum_{n=1}^{N-1}|\tilde\psi_n\rangle\langle\tilde\psi_n|+|\tilde\psi_r\rangle\langle\tilde\psi_r| .
\end{equation}
The excited electron adds $|\sum_ic_i\tilde\psi_i|^2$ to the smooth density. To the atomic density matrix, which multiplies $\phi_k^*\phi_l-\tilde\phi_k^*\tilde\phi_l$, it adds
\begin{equation}
\Delta D_{kl}=\sum_{i,j\in M}c_i^*c_j\,P_{ik}^*P_{jl},\qquad P_{ik}=\langle\tilde p_k|\tilde\psi_i\rangle .
\end{equation}
Terms with $i\ne j$ belong to both pieces. Fractional occupations $|c_i|^2$ of the eigenstates would drop them and describe a different density.

The Hamiltonian is the derivative of the energy with respect to the density operator, $\delta E={\rm Tr}(\tilde H\,\delta\tilde\rho)$ at fixed atoms. It is diagonal between eigenstates, $\langle\tilde\psi_i|\tilde H|\tilde\psi_j\rangle=\varepsilon_i\delta_{ij}$, so the cross terms drop out of the band energy:
\begin{equation}
{\rm Tr}(\tilde H\tilde\rho)=\sum_{n=1}^{N-1}\varepsilon_n+\varepsilon_r,\qquad
\varepsilon_r=\langle\tilde\psi_r|\tilde H|\tilde\psi_r\rangle=\sum_{i\in M}|c_i|^2\varepsilon_i .
\end{equation}
Split $\tilde H=\tilde T+\tilde V$, each part including its atomic corrections. The valence kinetic energy is then ${\rm Tr}(\tilde H\tilde\rho)-{\rm Tr}(\tilde V\tilde\rho)$. For a local effective potential the last trace is $\int v_{\rm eff}n$, where $n$ does contain the cross terms. The eigenstates, the coefficients \eqref{eq:c} and the density are iterated together until they agree.

\section*{(d) The force}

\textbf{Question.} Differentiate the self-consistent energy with respect to an atomic coordinate $R$. Does the Hellmann--Feynman argument remove the derivatives of the orbitals?

\textbf{Solution.} Let a prime denote the total derivative along the self-consistent solutions. The chain rule gives
\begin{equation}
E'=\frac{\partial E}{\partial R}\Big|_{\tilde\rho}+{\rm Tr}(\tilde H\tilde\rho')
=\frac{\partial E}{\partial R}\Big|_{\tilde\rho}+\sum_{n=1}^{N-1}2{\rm Re}\langle\tilde\psi_n'|\tilde H|\tilde\psi_n\rangle+2{\rm Re}\langle\tilde\psi_r'|\tilde H|\tilde\psi_r\rangle .
\end{equation}
The explicit derivative includes the motion of the projectors and partial waves. Differentiating $\langle\tilde\psi_n|\tilde S|\tilde\psi_n\rangle=1$ gives
\begin{equation}
2{\rm Re}\langle\tilde\psi_n'|\tilde S|\tilde\psi_n\rangle=-\langle\tilde\psi_n|\tilde S'|\tilde\psi_n\rangle .
\label{eq:norm}
\end{equation}
For an occupied eigenstate, $\tilde H\tilde\psi_n=\varepsilon_n\tilde S\tilde\psi_n$ turns its term into $-\varepsilon_n\langle\tilde\psi_n|\tilde S'|\tilde\psi_n\rangle$, which needs no orbital derivative. The resonance orbital does not in general satisfy such an equation. Its residual is
\begin{equation}
g=(\tilde H-\varepsilon_r\tilde S)\tilde\psi_r=\sum_{i\in M}c_i(\varepsilon_i-\varepsilon_r)\tilde S\tilde\psi_i,\qquad \langle g|\tilde\psi_r\rangle=0 .
\end{equation}
Equation \eqref{eq:norm} also holds for $\tilde\psi_r$, so inserting $\tilde H\tilde\psi_r=\varepsilon_r\tilde S\tilde\psi_r+g$ gives
\begin{equation}
2{\rm Re}\langle\tilde\psi_r'|\tilde H|\tilde\psi_r\rangle=-\varepsilon_r\langle\tilde\psi_r|\tilde S'|\tilde\psi_r\rangle+2{\rm Re}\langle g|\tilde\psi_r'\rangle .
\end{equation}
With $F=-E'$ the result is
\begin{align}
F&=F_{\rm HF}-2{\rm Re}\langle g|\tilde\psi_r'\rangle,\label{eq:F}\\
F_{\rm HF}&=-\frac{\partial E}{\partial R}\Big|_{\tilde\rho}+\sum_{n=1}^{N-1}\varepsilon_n\langle\tilde\psi_n|\tilde S'|\tilde\psi_n\rangle+\varepsilon_r\langle\tilde\psi_r|\tilde S'|\tilde\psi_r\rangle .
\end{align}
The Hellmann--Feynman force is therefore not the derivative of the energy. Self-consistency makes $\psi_r$ the best match to $a$; it does not make the energy stationary when $\psi_r$ changes. Tighter convergence cannot remove the extra term. The term vanishes if all states with $c_i\ne0$ have the same energy, in particular if $M$ contains one state. It can also vanish because $\tilde\psi_r'$ happens to be orthogonal to $g$.

The split in \eqref{eq:F} depends on conventions. It changes with the smooth partial waves, because $\tilde\psi_r'$ is the derivative of the smooth orbital and not of the all-electron one. Even for fixed PAW data, one may replace the weight $\varepsilon_r$ in the overlap term of the resonance by $(\varepsilon_i+\varepsilon_j)/2$ for each pair of window states. Since $\tilde S^{-1}\tilde H\tilde\psi_r=\sum_jc_j\varepsilon_j\tilde\psi_j$, this replaces $\varepsilon_r\langle\tilde\psi_r|\tilde S'|\tilde\psi_r\rangle$ by ${\rm Re}\langle\tilde\psi_r|\tilde S'\tilde S^{-1}\tilde H|\tilde\psi_r\rangle$, and
\begin{equation}
F_{\rm HF}^{\rm sym}=F_{\rm HF}+{\rm Re}\langle\tilde\psi_r|\tilde S'\tilde S^{-1}|g\rangle .
\end{equation}
The total force $F$ does not depend on this choice.

\section*{(e) What the missing term requires}

\textbf{Question.} Express $\langle g|\tilde\psi_r'\rangle$ through the motion of $\tilde a$ and the response of the Kohn--Sham states.

\textbf{Solution.} Introduce $\Pi=\sum_{i\in M}|\tilde\psi_i\rangle\langle\tilde\psi_i|$, so that $\tilde\psi_r=W^{-1/2}\Pi\tilde S\tilde a$. Also write $g=\tilde S\gamma$ with $\gamma=\sum_{i\in M}c_i(\varepsilon_i-\varepsilon_r)\tilde\psi_i$. Because $\gamma$ lies in the window, $\Pi g=\Pi\tilde S\gamma=\gamma$. The derivative of $W^{-1/2}$ multiplies a vector parallel to $\tilde\psi_r$, which is orthogonal to $g$. Hence
\begin{equation}
\sqrt W\langle g|\tilde\psi_r'\rangle=\langle g|\Pi'\tilde S|\tilde a\rangle+\langle\gamma|\tilde S'|\tilde a\rangle+\langle g|\tilde a'\rangle .
\label{eq:three}
\end{equation}
For the first term expand $\tilde a=\sum_pa_p\tilde\psi_p$ over all eigenstates in the basis. For $p\in M$, differentiate $\Pi\tilde S\tilde\psi_p=\tilde\psi_p$ and project on $g$:
\begin{equation}
\langle g|\Pi'\tilde S|\tilde\psi_p\rangle=\langle g|\tilde\psi_p'\rangle-\langle\gamma|\tilde S'|\tilde\psi_p\rangle-\langle g|\tilde\psi_p'\rangle=-\langle\gamma|\tilde S'|\tilde\psi_p\rangle .
\end{equation}
For $q\notin M$, differentiate $\Pi\tilde S\tilde\psi_q=0$:
\begin{equation}
\langle g|\Pi'\tilde S|\tilde\psi_q\rangle=-\langle\gamma|\tilde S'|\tilde\psi_q\rangle-\langle g|\tilde\psi_q'\rangle .
\end{equation}
Weighted with $a_p$ and summed, the $\tilde S'$ terms cancel the second term of \eqref{eq:three}. What remains is
\begin{equation}
\langle g|\tilde\psi_r'\rangle=\frac1{\sqrt W}\Big[\langle g|\tilde a'\rangle-\sum_{q\notin M}a_q\langle g|\tilde\psi_q'\rangle\Big].
\label{eq:resp}
\end{equation}
The first part arises because the reference orbital travels with the molecule. The second arises because the states outside the window, which $\psi_r$ must avoid, change as well.

To find the response, differentiate $(\tilde H-\varepsilon_q\tilde S)\tilde\psi_q=0$ and project on $\tilde\psi_i$ with $i\in M$. The term with $\varepsilon_q'$ vanishes by orthogonality, leaving
\begin{equation}
\langle\tilde\psi_i|\tilde H'-\varepsilon_q\tilde S'|\tilde\psi_q\rangle+(\varepsilon_i-\varepsilon_q)\langle\tilde\psi_i|\tilde S|\tilde\psi_q'\rangle=0 .
\end{equation}
Therefore
\begin{equation}
\langle g|\tilde\psi_q'\rangle=\sum_{i\in M}c_i^*(\varepsilon_i-\varepsilon_r)\frac{\langle\tilde\psi_i|\tilde H'-\varepsilon_q\tilde S'|\tilde\psi_q\rangle}{\varepsilon_q-\varepsilon_i}.
\end{equation}
Here $\tilde H'$ contains the change of the self-consistent density, so an analytic force needs a linear-response calculation. Differences of self-consistent energies avoid it at the cost of extra calculations.

The sum in \eqref{eq:resp} runs over the $N-1$ occupied states, the emptied state and any higher states left out of $M$. It would run over occupied states alone only if the emptied state were added to $M$ and no higher state were left out. The formula fails when a level crosses the edge of the window with $a_q\ne0$: the denominator vanishes, and the definition of $\psi_r$ can jump.

\section*{(f) Energy spread}

\textbf{Question.} How is the missing force limited by the energy spread of the resonance, and what does this spread mean in time?

\textbf{Solution.} The residual has the squared norm
\begin{equation}
\sigma^2=\langle g|\tilde S^{-1}|g\rangle=\sum_{i\in M}|c_i|^2(\varepsilon_i-\varepsilon_r)^2 ,
\end{equation}
which is the energy variance of $\psi_r$. Writing $\langle g|\tilde\psi_r'\rangle=\langle\tilde S^{-1/2}g|\tilde S^{1/2}\tilde\psi_r'\rangle$ and using the Cauchy--Schwarz inequality,
\begin{equation}
|F-F_{\rm HF}|\le2\sigma\,\|\tilde\psi_r'\|_S,\qquad \|\tilde\psi_r'\|_S^2=\langle\tilde\psi_r'|\tilde S|\tilde\psi_r'\rangle .
\end{equation}

Now hold the atoms and $\tilde H$ fixed and let $\psi_r$ evolve. The probability of still finding it is
\begin{equation}
p(t)=\Big|\sum_i|c_i|^2e^{-i\varepsilon_it}\Big|^2
=1-\frac{t^2}{2}\sum_{ij}|c_i|^2|c_j|^2(\varepsilon_i-\varepsilon_j)^2+O(t^4)=1-\sigma^2t^2+O(t^4),
\end{equation}
because the double sum equals $2\sigma^2$. The spread that permits a missing force thus also makes the occupied orbital non-stationary. This quadratic onset is not an exponential decay, and $1/\sigma$ is not a resonance lifetime.

\section*{(g) A model molecule near a metal}

\textbf{Question.} Evaluate the forces for seven electrons in one dimension, with
\begin{equation}
v(x)=-\frac{0.5}{2}\Big[\tanh\frac{x-4}{0.5}-\tanh\frac{x-31}{0.5}\Big]-3\kappa^2{\rm sech}^2\kappa(x-R),\qquad \kappa=0.55 ,
\end{equation}
and interaction energy $\frac U2\int n^2dx$, $U=0.2$. Take $R=34.5$ bohr and the 15 states above the emptied one as $M$.

\textbf{Solution.} The first term is a metal-like well and the second the molecule. The free molecule without interaction has two bound orbitals, $\phi_1\propto{\rm sech}^2\kappa y$ and $\phi_2\propto\tanh\kappa y\,{\rm sech}\,\kappa y$ with $y=x-R$, at $-2\kappa^2=-0.605$ and $-\kappa^2/2=-0.151$ Ha. The upper one serves as $a$. The partial waves are $\phi_1,\phi_2,y^2\phi_1,y^2\phi_2$, and for $|y|<1.5$ bohr their smooth partners carry the factor $1-0.3(1-y^2/1.5^2)^4$. This changes their norms, so $\tilde S\ne1$. The smooth orbitals are expanded in 110 sine functions in a box of 50 bohr and found by self-consistent diagonalization. Ion--ion energy is omitted; it would add equally to $F$ and $F_{\rm HF}$.

The excitation energy is
\begin{equation}
-2.7822-(-2.9309)=0.1487\ {\rm Ha}=4.05\ {\rm eV}.
\end{equation}
The same model without the PAW transformation gives 0.1498 Ha, so the PAW value is lower by 0.7\% of that result.

The window holds $W=0.824$ of the molecular orbital; 0.111 lies in occupied states and 0.065 in the emptied one. The three lowest window states, at $-0.191$, $-0.122$ and $-0.069$ Ha, carry weights $|c_i|^2$ of 0.141, 0.374 and 0.399. No single eigenstate represents the orbital. Dropping the cross terms would change the density by 1.19 electrons, measured by the integral of the absolute difference.

The mean energy is $\varepsilon_r=-0.095$ Ha and the spread is $\sigma=0.0692$ Ha $=1.88$ eV. The six lowest window states contribute about 0.0025 to $\sigma^2=0.0048$ Ha$^2$. The other nine carry only 0.0235 of the weight but supply the remaining 0.0023. The spread is therefore not simply the width of the main group of hybridized levels.

The force $F$ below is a central difference of self-consistent energies with displacements of 0.001 bohr. In $F_{\rm HF}$ the explicit derivative uses the same displacements with the orbitals frozen. In Ha/bohr:
\begin{center}
\begin{tabular}{lrr}
State & $F$ & $F_{\rm HF}$\\
Ground state & $-0.02406$ & $-0.02406$\\
Lowest window state alone & $-0.02545$ & $-0.02545$\\
Resonance, $R=34.5$ & $-0.00699$ & $-0.00161$\\
Resonance, $R=38$ & $-0.00002$ & $-0.00025$
\end{tabular}
\end{center}
The first two rows occupy eigenstates, and the two forces agree. For the resonance at $R=34.5$ bohr the Hellmann--Feynman force has the right sign but, for these partial waves and with its overlap term weighted by $\varepsilon_r$, only 23\% of the magnitude. Equation \eqref{eq:resp}, with $\tilde H'$ taken from the displaced self-consistent solutions, gives
\begin{equation}
2\langle g|\tilde\psi_r'\rangle=\underbrace{0.01056}_{\text{moving }a}-\underbrace{0.00518}_{\text{outside states}}=0.00538\ {\rm Ha/bohr},
\end{equation}
and $-0.00161-0.00538=-0.00699$ Ha/bohr recovers $F$. Moving the reference orbital without the response of the outside states would overcorrect the force. The symmetrized convention of part (d) gives $F_{\rm HF}^{\rm sym}=-0.00254$ Ha/bohr, which is still far from $F$.

With $\|\tilde\psi_r'\|_S=0.729$ bohr$^{-1}$, the bound of part (f) is $2\times0.0692\times0.729=0.101$ Ha/bohr. The actual error is about 5\% of it, so the bound is no estimate of the error here.

At $R=38$ bohr the window holds $W=0.995$ of the orbital and $\sigma$ has fallen to 0.0224 Ha. The absolute force error has fallen from 0.0054 to 0.0002 Ha/bohr. The force itself has fallen still more, and $F_{\rm HF}$ is now much too large in relative terms. The ratio of the two has no quantitative meaning, since so small an $F$ is within the error of the PAW approximation. The spread and the absolute error are thus both smaller at the larger distance, while the relative error is larger because $F$ itself is nearly zero there. The difference $F_{\rm HF}-F$ has opposite signs at the two distances, so it passes through zero in between, where the spread is still finite. The error does not simply follow the spread.
